# Why a Smaller HOMO-LUMO Gap Does Not Guarantee Stronger Inhibitor Adsorption: a program that tests the result

```python
"""A smaller HOMO-LUMO gap does not guarantee stronger adsorption.

Result under test: for a half-filled semi-elliptic metal band (half-width W,
Fermi level 0) coupled to a HOMO and a LUMO, the binding energy is
    B = (2/pi) * integral_0^inf ln|R(i w)| dw,
    R = 1 - g * (vH^2/(i w - eH) + vL^2/(i w - eL)),
where g is the Green function of the metal surface orbital.
At equal couplings a nested, narrower level interval binds more strongly;
with unequal couplings or alignment a wider-gap molecule can win.
A molecule is the tuple (eH, eL, vH, vL): levels and couplings in eV.
B is positive for binding and includes both spins.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

W = 6.0
NARROW = (-1.5, 1.5, 1.0, 1.0)
WIDE = (-3.0, 2.0, 1.0, 2.0)
SKEW = (-0.3, 3.5, 1.0, 1.0)
DONOR = (-2.0, 3.0, 2.0, 1.0)
MOLECULES = {"narrow": NARROW, "wide": WIDE, "skew": SKEW, "donor": DONOR}
TEMPERATURE = 298.15
KT = const.k * TEMPERATURE / const.e

nodes, weights = np.polynomial.legendre.leggauss(400)
theta = (nodes + 1) * np.pi / 4
OMEGA = np.tan(theta)
OMEGA_WEIGHT = weights * np.pi / 4 / np.cos(theta) ** 2


def binding(molecule):
    """Binding energy from the imaginary-axis integral, eV."""
    e_h, e_l, v_h, v_l = molecule
    z = 1j * OMEGA
    g = -2j / (OMEGA + np.sqrt(OMEGA**2 + W**2))
    ratio = 1 - g * (v_h**2 / (z - e_h) + v_l**2 / (z - e_l))
    return 2 / np.pi * np.sum(OMEGA_WEIGHT * np.log(np.abs(ratio)))


def moved(molecule, up_h, up_l):
    """Same couplings, HOMO and LUMO displaced by the given energies."""
    return (molecule[0] + up_h, molecule[1] + up_l) + molecule[2:]


def level_integral(a):
    root = np.sqrt(1 - a * a)
    return np.pi * a / 2 - 1 + root * np.log((1 + root) / a)


def second_order(molecule):
    """Donation and back-donation energies at weak coupling, eV."""
    e_h, e_l, v_h, v_l = molecule
    factor = 4 / (np.pi * W)
    return (factor * v_h**2 * level_integral(-e_h / W),
            factor * v_l**2 * level_integral(e_l / W))


def chain_matrices(molecule, n, alpha=0.0, center=0.0):
    """Explicit chain; overlap with the end site is alpha times coupling."""
    e_h, e_l, v_h, v_l = molecule
    h = np.diag(np.r_[e_h, e_l, np.full(n, center)])
    s = np.eye(n + 2)
    for i in range(2, n + 1):
        h[i, i + 1] = h[i + 1, i] = W / 2
    for i, v in enumerate((v_h, v_l)):
        h[i, 2] = h[2, i] = -v
        s[i, 2] = s[2, i] = alpha * v
    return h, s


def grand_potential(levels, kt):
    """Two spins, chemical potential zero."""
    if kt == 0:
        return 2 * np.sum(np.minimum(levels, 0))
    return -2 * kt * np.sum(np.logaddexp(0, -levels / kt))


def chain_binding(molecule, n=400, alpha=0.0, center=0.0, kt=KT):
    h, s = chain_matrices(molecule, n, alpha, center)
    if alpha == 0:
        levels = np.linalg.eigvalsh(h)
    else:
        levels = eigh(h, s, eigvals_only=True)
    metal = center + W * np.cos(np.pi * np.arange(1, n + 1) / (n + 1))
    free = np.r_[metal, molecule[0], molecule[1]]
    return grand_potential(free, kt) - grand_potential(levels, kt)


def charges(molecule, step=1e-3):
    """HOMO holes and LUMO electrons, from slopes of the binding energy."""
    holes = (binding(moved(molecule, step, 0))
             - binding(moved(molecule, -step, 0))) / (2 * step)
    electrons = -(binding(moved(molecule, 0, step))
                  - binding(moved(molecule, 0, -step))) / (2 * step)
    return holes, electrons


# Integral formula against explicit diagonalization; the leading 1/n
# finite-chain error is removed by combining two lengths.
chain_errors = []
for mol in MOLECULES.values():
    explicit = (2 * chain_binding(mol, 800, kt=0)
                - chain_binding(mol, 400, kt=0))
    chain_errors.append(abs(explicit - binding(mol)))
assert max(chain_errors) < 5e-4

# Closed level integral against quadrature, and weak-coupling limit.
for a in (0.05, 0.25, 0.5, 0.9):
    direct = quad(lambda x: np.sqrt(1 - x * x) / (x + a), 0, 1)[0]
    assert abs(direct - level_integral(a)) < 1e-7
for mol in MOLECULES.values():
    weak = (mol[0], mol[1], 0.1 * mol[2], 0.1 * mol[3])
    assert abs(binding(weak) / 0.01 / sum(second_order(mol)) - 1) < 3e-3

# Energy slopes against occupations from eigenvectors of the chain.
energies, vectors = np.linalg.eigh(chain_matrices(WIDE, 800)[0])
occupation = np.sum(vectors[:2, energies < 0] ** 2, axis=1)
holes_wide, electrons_wide = charges(WIDE)
assert abs(holes_wide - 2 * (1 - occupation[0])) < 3e-3
assert abs(electrons_wide - 2 * occupation[1]) < 3e-3

# Nested intervals at equal couplings, and growth with each coupling.
rng = np.random.default_rng(4)
for _ in range(200):
    e_h, e_l = -rng.uniform(0.5, 4), rng.uniform(0.5, 4)
    v_h, v_l = rng.uniform(0.2, 2, 2)
    shrink_h, shrink_l = rng.uniform(0.5, 1, 2)
    base = binding((e_h, e_l, v_h, v_l))
    assert binding((e_h * shrink_h, e_l * shrink_l, v_h, v_l)) > base
    assert binding((e_h, e_l, 1.2 * v_h, v_l)) > base
    assert binding((e_h, e_l, v_h, 1.2 * v_l)) > base

# At fixed gap and equal couplings, off-centre alignment binds more.
alignment = [binding(moved(NARROW, u, u)) for u in np.linspace(0, 1.2, 7)]
assert np.all(np.diff(alignment) > 0)

# The two reversals, and the equal-coupling control.
B = {name: binding(mol) for name, mol in MOLECULES.items()}
control = binding(WIDE[:2] + (1.0, 1.0))
assert B["wide"] > B["narrow"] > control
assert B["skew"] > B["narrow"]
threshold = brentq(lambda v: binding(WIDE[:3] + (v,)) - B["narrow"], 1, 2)

# Neglected effects, evaluated with the example's own parameters.
overlap_rows = []
for alpha in (0.05, 0.10):
    row = [chain_binding(m, alpha=alpha) for m in (NARROW, WIDE, SKEW)]
    assert row[1] > row[0] and row[2] > row[0]
    overlap_rows.append((alpha, row))
donor_limit = brentq(lambda a: chain_binding(DONOR, alpha=a)
                     - chain_binding(NARROW, alpha=a), 0, 0.15, xtol=1e-4)
potential_rows = []
for u in (-0.5, 0.5):
    pair = [binding(moved(m, u, u)) for m in (NARROW, WIDE)]
    assert pair[1] > pair[0]
    potential_rows.append((u, pair))
band_rows = []
for center in (-2.0, 2.0):
    pair = [chain_binding(m, center=center) for m in (NARROW, WIDE)]
    assert pair[1] > pair[0]
    band_rows.append((center, pair))
heights = (0.30, 0.35)
image = [const.e / (16 * np.pi * const.epsilon_0 * z * 1e-9)
         for z in heights]
extra = image[0] - image[1]
narrow_closer = binding(moved(NARROW, extra, -extra))
assert B["wide"] > narrow_closer

print(f"metal band half-width W = {W:.1f} eV, Fermi level = 0 eV")
for name, mol in MOLECULES.items():
    print(f"{name}: HOMO {mol[0]:.1f}, LUMO {mol[1]:.1f}, "
          f"gap {mol[1] - mol[0]:.1f}, V_H {mol[2]:.1f}, V_L {mol[3]:.1f} eV")
for name, mol in MOLECULES.items():
    donation, back = second_order(mol)
    print(f"{name}: 2nd-order donation {donation:.3f}, back-donation "
          f"{back:.3f}, sum {donation + back:.3f} eV")
to_kj = const.e * const.N_A / 1000
for name in MOLECULES:
    print(f"{name}: full model binding {B[name]:.3f} eV "
          f"= {B[name] * to_kj:.1f} kJ/mol")
print(f"wide minus narrow binding = {B['wide'] - B['narrow']:.3f} eV")
print(f"skew minus narrow binding = {B['skew'] - B['narrow']:.3f} eV")
print(f"wide levels with both couplings 1 eV: binding {control:.3f} eV")
print(f"V_L at which wide equals narrow = {threshold:.3f} eV")
print(f"largest integral-chain difference = {max(chain_errors):.1e} eV")
for name, mol in MOLECULES.items():
    holes, electrons = charges(mol)
    print(f"{name}: HOMO holes {holes:.3f}, LUMO electrons {electrons:.3f}, "
          f"net donated {holes - electrons:+.3f} electrons")
for name in ("wide", "skew"):
    holes, electrons = charges(MOLECULES[name])
    u_limit = 2 * (B[name] - B["narrow"]) / (holes - electrons) ** 2
    print(f"{name}: advantage safe for charging energy U below "
          f"{u_limit:.1f} eV")
for alpha, row in overlap_rows:
    print(f"overlap/coupling {alpha:.2f} per eV: binding narrow {row[0]:.2f}, "
          f"wide {row[1]:.2f}, skew {row[2]:.2f} eV")
print(f"donor loses to narrow above overlap/coupling = "
      f"{donor_limit:.3f} per eV")
print(f"donor HOMO overlap at that point = {donor_limit * DONOR[2]:.3f}")
for u, pair in potential_rows:
    print(f"levels moved {u:+.1f} eV relative to Fermi level: "
          f"narrow {pair[0]:.3f}, wide {pair[1]:.3f} eV")
for center, pair in band_rows:
    print(f"band centre {center:+.1f} eV: narrow {pair[0]:.2f}, "
          f"wide {pair[1]:.2f} eV")
print(f"temperature {TEMPERATURE:.2f} K, kT = {KT * 1000:.1f} meV")
for name in ("narrow", "wide", "skew"):
    change = chain_binding(MOLECULES[name], 800) - B[name]
    print(f"{name}: thermal change of binding = {change * 1000:+.2f} meV")
for z, shift in zip(heights, image):
    print(f"image shift at {z:.2f} nm = {shift:.2f} eV per level")
print(f"narrow with extra inward shift {extra:.2f} eV per level: "
      f"binding {narrow_closer:.3f} eV")
print("all tests passed")
```

Printed output:

```
metal band half-width W = 6.0 eV, Fermi level = 0 eV
narrow: HOMO -1.5, LUMO 1.5, gap 3.0, V_H 1.0, V_L 1.0 eV
wide: HOMO -3.0, LUMO 2.0, gap 5.0, V_H 1.0, V_L 2.0 eV
skew: HOMO -0.3, LUMO 3.5, gap 3.8, V_H 1.0, V_L 1.0 eV
donor: HOMO -2.0, LUMO 3.0, gap 5.0, V_H 2.0, V_L 1.0 eV
narrow: 2nd-order donation 0.295, back-donation 0.295, sum 0.590 eV
wide: 2nd-order donation 0.196, back-donation 1.006, sum 1.203 eV
skew: 2nd-order donation 0.586, back-donation 0.178, sum 0.764 eV
donor: 2nd-order donation 1.006, back-donation 0.196, sum 1.203 eV
narrow: full model binding 0.566 eV = 54.6 kJ/mol
wide: full model binding 1.199 eV = 115.6 kJ/mol
skew: full model binding 0.734 eV = 70.8 kJ/mol
donor: full model binding 1.199 eV = 115.6 kJ/mol
wide minus narrow binding = 0.632 eV
skew minus narrow binding = 0.167 eV
wide levels with both couplings 1 eV: binding 0.438 eV
V_L at which wide equals narrow = 1.233 eV
largest integral-chain difference = 8.6e-06 eV
narrow: HOMO holes 0.092, LUMO electrons 0.092, net donated +0.000 electrons
wide: HOMO holes 0.026, LUMO electrons 0.281, net donated -0.255 electrons
skew: HOMO holes 0.528, LUMO electrons 0.028, net donated +0.501 electrons
donor: HOMO holes 0.281, LUMO electrons 0.026, net donated +0.255 electrons
wide: advantage safe for charging energy U below 19.5 eV
skew: advantage safe for charging energy U below 1.3 eV
overlap/coupling 0.05 per eV: binding narrow 0.39, wide 0.86, skew 0.59 eV
overlap/coupling 0.10 per eV: binding narrow 0.24, wide 0.60, skew 0.47 eV
donor loses to narrow above overlap/coupling = 0.104 per eV
donor HOMO overlap at that point = 0.207
levels moved -0.5 eV relative to Fermi level: narrow 0.590, wide 1.351 eV
levels moved +0.5 eV relative to Fermi level: narrow 0.590, wide 1.092 eV
band centre -2.0 eV: narrow 0.54, wide 1.29 eV
band centre +2.0 eV: narrow 0.54, wide 1.01 eV
temperature 298.15 K, kT = 25.7 meV
narrow: thermal change of binding = +0.21 meV
wide: thermal change of binding = +0.17 meV
skew: thermal change of binding = +1.21 meV
image shift at 0.30 nm = 1.20 eV per level
image shift at 0.35 nm = 1.03 eV per level
narrow with extra inward shift 0.17 eV per level: binding 0.600 eV
all tests passed
```
